# The ceiling on midplane ion density between two equipotential electrodes: a program that tests the result

```python
"""
Result under test: positive monovalent ions in equilibrium in a film between two
electrodes have, in Poisson-Boltzmann theory, a midplane density below
    n_cap = 2 pi^2 eps kB T / (q^2 L^2),
approached when the density at the electrodes grows without limit.
Symbols: eps absolute permittivity, L film thickness, T temperature, q ion charge,
n_s ion density just inside an electrode, n_m midplane density,
lam = sqrt(2 eps kB T/(q^2 n_s)) edge screening length.
All internal quantities are in SI units; densities are printed in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import digamma

q, kB = const.e, const.k
PER_CM3 = 1e6                      # one cm^-3 expressed in m^-3
eps_r, L, T = 3.0, 100e-9, 400.0
eps = eps_r * const.epsilon_0
kT = kB * T


def cap_density(thickness, temperature):
    return 2*np.pi**2*eps*kB*temperature/(q*thickness)**2


n_cap = cap_density(L, T)
POINTS = 20001
x = np.linspace(-L/2, L/2, POINTS)
middle = POINTS // 2


def solve_profile(n_left, n_right, n_negative=0.0):
    """Finite-difference Newton solution of Poisson-Boltzmann; returns n(x)."""
    n_ref = max(n_left, n_right)
    strength = q**2*n_ref*L**2/(eps*kT)
    h = 1.0/(POINTS - 1)
    u = np.linspace(np.log(n_left/n_ref), np.log(n_right/n_ref), POINTS)
    for _ in range(100):
        boltz = np.exp(u[1:-1])
        residual = ((u[2:] - 2*u[1:-1] + u[:-2])/h**2
                    - strength*(boltz - n_negative/n_ref))
        bands = np.full((3, POINTS - 2), 1/h**2)
        bands[1] = -2/h**2 - strength*boltz
        step = solve_banded((1, 1), bands, -residual)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-7:
            return n_ref*np.exp(u)
    raise RuntimeError("Newton iteration did not converge")


def screening_length(n_s):
    return np.sqrt(2*eps*kT/(q**2*n_s))


def edge_angle(s):
    """Root of theta/cos(theta) = s, where s = L/(2 lam)."""
    return brentq(lambda th: th - s*np.cos(th), 0, np.pi/2, xtol=1e-15, rtol=1e-14)


# Finite supply: numerical solution against the closed formula
supply_rows = []
for n_s_cm in (1e16, 1e17, 1e18, 1e19, 1e20):
    n_s = n_s_cm*PER_CM3
    n_num = solve_profile(n_s, n_s)
    s = L/(2*screening_length(n_s))
    theta = edge_angle(s)
    n_mid = n_cap*(2*theta/np.pi)**2
    assert abs(n_num[middle]/n_mid - 1) < 2e-4
    assert np.max(np.abs(n_num*np.cos(2*theta*x/L)**2/n_mid - 1)) < 2e-3
    assert n_num[middle] < n_cap
    simple = (1 + 1/s)**-2
    field = np.sqrt(2*kT*(n_s - n_mid)/eps)
    supply_rows.append((n_s_cm, n_num[middle], n_num[middle]/n_cap, simple, field))

# Leading error of the simple finite-supply law
s_test = 200.0
relative_error = (2*edge_angle(s_test)/np.pi)**2*(1 + 1/s_test)**2 - 1
assert abs(relative_error*s_test**3/(-np.pi**2/12) - 1) < 0.05

# Reference case: force balance and ion count, from the numerical profile
n_s = 1e19*PER_CM3
lam = screening_length(n_s)
n_num = solve_profile(n_s, n_s)
E_num = np.gradient(kT/q*np.log(n_num), x, edge_order=2)
E_edge = np.sqrt(2*kT*(n_s - n_num[middle])/eps)
assert abs(E_num[-1]/E_edge - 1) < 1e-3
assert np.max(np.abs(eps*E_num**2/2 - kT*(n_num - n_num[middle]))) < 1e-3*kT*n_s
sheet = simpson(n_num, x=x)
assert abs(sheet/(2*eps*E_edge/q) - 1) < 1e-3
mid_potential = kT/q*np.log(n_s/n_num[middle])

# Comparison bound for equal and unequal edge densities
for left, right in ((1e20, 1e20), (1e20, 1e17), (1e19, 1e15), (1e20, 1e12)):
    profile = solve_profile(left*PER_CM3, right*PER_CM3)
    ceiling = n_cap/np.cos(np.pi*x[1:-1]/L)**2
    assert np.all(profile[1:-1] < ceiling)
unequal_mid = solve_profile(1e20*PER_CM3, 1e17*PER_CM3)[middle]

# Fixed negative charge invalidates the cap
n_negative = 1e16*PER_CM3
compensated_mid = solve_profile(n_s, n_s, n_negative)[middle]
assert compensated_mid > n_cap

# Image energy of one ion between two metal planes, in units of kT
bjerrum = q**2/(4*np.pi*eps*kT)


def image_energy(fraction):
    return bjerrum/(4*L)*(2*np.euler_gamma + digamma(fraction) + digamma(1 - fraction))


m = np.arange(1, 200001)
z = 0.2*L
same_sign = 2*np.sum(1/(2*m*L))
opposite = 1/(2*z) + np.sum(1/(2*m*L - 2*z) + 1/(2*m*L + 2*z))
assert abs(bjerrum/2*(same_sign - opposite)/image_energy(0.2) - 1) < 1e-4


def diverges(c, with_images, gap):
    """Integrate outward from the midplane; c = n_m q^2 L^2/(eps kT)."""
    w_mid = image_energy(0.5)

    def log_density(t, y):
        return y[0] - (image_energy(0.5 - t) - w_mid if with_images else 0.0)

    def slope(t, y):
        return [y[1], c*np.exp(min(log_density(t, y), 100.0))]

    def huge(t, y):
        return log_density(t, y) - 40.0
    huge.terminal = True
    run = solve_ivp(slope, (0, 0.5 - gap/L), [0.0, 0.0], method="DOP853",
                    rtol=1e-9, atol=1e-11, events=huge)
    return run.status != 0


def numerical_cap(with_images, gap):
    low, high = 0.5, 60.0
    for _ in range(32):
        trial = (low + high)/2
        if diverges(trial, with_images, gap):
            high = trial
        else:
            low = trial
    return (low + high)/2*eps*kT/(q*L)**2


cap_from_divergence = numerical_cap(False, 0.0)
assert abs(cap_from_divergence/n_cap - 1) < 1e-5
closest = 0.3e-9
cap_with_images = numerical_cap(True, closest)
assert cap_with_images < n_cap

# Biased film: drift-only flow from an unlimited ion source at depth zero
bias = 1.0


def flow_field(depth):
    return 1.5*bias/L*np.sqrt(depth/L)


def flow_density(depth):
    return 0.75*eps*bias/(q*L**2)/np.sqrt(depth/L)


assert abs(quad(flow_field, 0, L)[0]/bias - 1) < 1e-7
for depth in (0.2*L, 0.5*L, 0.9*L):
    dz = 1e-4*L
    from_poisson = eps/q*(flow_field(depth + dz) - flow_field(depth - dz))/(2*dz)
    assert abs(from_poisson/flow_density(depth) - 1) < 1e-6
    flux_ratio = from_poisson*flow_field(depth)/(flow_density(L)*flow_field(L))
    assert abs(flux_ratio - 1) < 1e-6
biased_mid = flow_density(L/2)
crossover_bias = bias*n_cap/biased_mid

print("INPUTS")
print(f"relative permittivity = {eps_r:.1f} (dimensionless)")
print(f"film thickness L = {L*1e9:.0f} nm")
print(f"temperature T = {T:.0f} K")
print(f"absolute permittivity = {eps:.4e} F/m")
print(f"thermal voltage kB T/q = {kT/q*1e3:.3f} mV")
print("CAP")
print(f"midplane cap, formula = {n_cap:.4e} m^-3")
print(f"midplane cap, formula = {n_cap/PER_CM3:.4e} cm^-3")
print(f"midplane cap, outward integration = {cap_from_divergence/PER_CM3:.4e} cm^-3")
print(f"cap at 300 K, same film = {cap_density(L, 300)/PER_CM3:.3e} cm^-3")
print(f"cap at 50 nm and {T:.0f} K = {cap_density(L/2, T)/PER_CM3:.3e} cm^-3")
print("FINITE SUPPLY: edge density; midplane density; ratio to cap;")
print("  ratio from simple law; edge field")
for row in supply_rows:
    print(f"  {row[0]:.0e} cm^-3; {row[1]/PER_CM3:.3e} cm^-3; {row[2]:.4f}; "
          f"{row[3]:.4f}; {row[4]*1e-8:.4f} MV/cm")
print("REFERENCE CASE")
print(f"edge density = {n_s/PER_CM3:.0e} cm^-3")
print(f"edge screening length lambda = {lam*1e9:.3f} nm")
print(f"L/(2 lambda) = {L/(2*lam):.2f} (dimensionless)")
print(f"edge angle theta = {edge_angle(L/(2*lam)):.4f} rad")
print(f"midplane potential above edge = {mid_potential*1e3:.1f} mV")
print(f"ions per electrode area = {sheet*1e-4:.3e} cm^-2")
print("UNEQUAL EDGES, 1e20 and 1e17 cm^-3")
print(f"midplane density = {unequal_mid/PER_CM3:.3e} cm^-3")
print("NEGLECTED EFFECTS")
print(f"Bjerrum length = {bjerrum*1e9:.2f} nm")
print(f"Bjerrum length / lambda at edge = {bjerrum/lam:.1f} (dimensionless)")
print(f"mean ion spacing at cap density = {n_cap**(-1/3)*1e9:.1f} nm")
print(f"cap density times L^3 = {n_cap*L**3:.1f} ions")
print(f"image energy at midplane = {image_energy(0.5):.3f} kB T")
print(f"chosen closest approach = {closest*1e9:.1f} nm")
print(f"cap with image energy = {cap_with_images/PER_CM3:.3e} cm^-3")
print(f"cap with image energy / cap = {cap_with_images/n_cap:.3f}")
print(f"trapped negative charge = {n_negative/PER_CM3:.0e} cm^-3")
print(f"midplane density with it = {compensated_mid/PER_CM3:.3e} cm^-3")
print(f"ratio to cap with it = {compensated_mid/n_cap:.3f}")
print(f"applied bias = {bias:.1f} V")
print(f"drift-only midplane density = {biased_mid/PER_CM3:.3e} cm^-3")
print(f"bias where drift-only value equals cap = {crossover_bias:.3f} V")
print(f"diffusivity for L^2/D of one year = {L**2/const.Julian_year*1e4:.2e} cm^2/s")
print("every check passed")
```

It prints:

```
INPUTS
relative permittivity = 3.0 (dimensionless)
film thickness L = 100 nm
temperature T = 400 K
absolute permittivity = 2.6563e-11 F/m
thermal voltage kB T/q = 34.469 mV
CAP
midplane cap, formula = 1.1280e+22 m^-3
midplane cap, formula = 1.1280e+16 cm^-3
midplane cap, outward integration = 1.1280e+16 cm^-3
cap at 300 K, same film = 8.460e+15 cm^-3
cap at 50 nm and 400 K = 4.512e+16 cm^-3
FINITE SUPPLY: edge density; midplane density; ratio to cap;
  ratio from simple law; edge field
  1e+16 cm^-3; 3.777e+15 cm^-3; 0.3348; 0.3559; 0.0161 MV/cm
  1e+17 cm^-3; 7.621e+15 cm^-3; 0.6756; 0.6787; 0.0620 MV/cm
  1e+18 cm^-3; 9.895e+15 cm^-3; 0.8772; 0.8773; 0.2029 MV/cm
  1e+19 cm^-3; 1.081e+16 cm^-3; 0.9586; 0.9586; 0.6445 MV/cm
  1e+20 cm^-3; 1.113e+16 cm^-3; 0.9866; 0.9866; 2.0390 MV/cm
REFERENCE CASE
edge density = 1e+19 cm^-3
edge screening length lambda = 1.069 nm
L/(2 lambda) = 46.77 (dimensionless)
edge angle theta = 1.5379 rad
midplane potential above edge = 235.4 mV
ions per electrode area = 2.137e+12 cm^-2
UNEQUAL EDGES, 1e20 and 1e17 cm^-3
midplane density = 9.327e+15 cm^-3
NEGLECTED EFFECTS
Bjerrum length = 13.93 nm
Bjerrum length / lambda at edge = 13.0 (dimensionless)
mean ion spacing at cap density = 44.6 nm
cap density times L^3 = 11.3 ions
image energy at midplane = -0.097 kB T
chosen closest approach = 0.3 nm
cap with image energy = 6.657e+15 cm^-3
cap with image energy / cap = 0.590
trapped negative charge = 1e+16 cm^-3
midplane density with it = 1.761e+16 cm^-3
ratio to cap with it = 1.562
applied bias = 1.0 V
drift-only midplane density = 1.758e+16 cm^-3
bias where drift-only value equals cap = 0.641 V
diffusivity for L^2/D of one year = 3.17e-18 cm^2/s
every check passed
```
